# Band Bending at the Onset of Inversion at a Silicon Grain Boundary: test program

```python
# RESULT UNDER TEST
# At a negatively charged grain boundary in n-type silicon, in equilibrium,
# the hole density equals the donor density Nd when the upward band bending is
#     phi_on = 2 k T ln(Nd / ni).
# Symbols: u = bending / kT; n0, p0 = carrier densities in the neutral grain;
# LD = sqrt(eps k T / (q^2 Nd)); s = boundary slope |du/dx| in units of 1/LD.
# Material parameters are rough typical values for silicon. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, kB, hbar, me = const.e, const.k, const.hbar, const.m_e
T = 300.0
kT = kB * T
vt = kT / q                         # thermal energy in eV
Nd, ni = 1e22, 1e16                 # m^-3
eps_r = 11.7
eps = eps_r * const.epsilon_0
grain = 2e-6                        # grain width, m
mass_e, mass_h = 1.1, 0.8           # density-of-states masses / me
donor_depth = 0.045                 # eV, shallow donor
trap_total = 1e17                   # m^-2
breakdown = 0.3                     # MV/cm, rough

LD = np.sqrt(eps * kT / (q**2 * Nd))
n0 = Nd / 2 + np.sqrt(Nd**2 / 4 + ni**2)
p0 = ni**2 / n0
a, r = n0 / Nd, p0 / Nd
phi_on = 2 * vt * np.log(Nd / ni)
u_on = phi_on / vt

# ---- Bending from full band integrals, without the Boltzmann formula ----
Nc = 2 * (mass_e * me * kT / (2 * np.pi * hbar**2))**1.5
Nv = 2 * (mass_h * me * kT / (2 * np.pi * hbar**2))**1.5
gap = 2 * vt * np.log(np.sqrt(Nc * Nv) / ni)


def fermi_integral(eta):
    w = np.exp(eta)
    value = quad(lambda t: 2 * t*t / (w + np.exp(t*t)), 0, 8)[0]
    return w * 2 / np.sqrt(np.pi) * value


def bending_from_bands(donors, partly_ionized=False):
    def imbalance(eta):
        ionized = donors
        if partly_ionized:
            ionized = donors / (1 + 2 * np.exp(eta + donor_depth / vt))
        holes = Nv * fermi_integral(-gap / vt - eta)
        return np.log(Nc * fermi_integral(eta) / (ionized + holes))
    eta = brentq(imbalance, -25, 0, xtol=1e-12)

    def hole_excess(u):
        return np.log(Nv * fermi_integral(-gap / vt - eta + u) / donors)
    return vt * brentq(hole_excess, 0, gap / vt, xtol=1e-12)


for donors in (1e21, 1e22, 1e23):
    formula = 2 * vt * np.log(donors / ni)
    assert abs(bending_from_bands(donors) - formula) < 2e-4
shift_fermi = bending_from_bands(Nd) - phi_on
shift_all = bending_from_bands(Nd, True) - phi_on
assert abs(shift_all) < 1e-3


# ---- Numerical Poisson solution over half a grain ----
def poisson(u_s, intervals=8000):
    """Missing electrons M and excess holes P per side, in units Nd*LD."""
    x = np.linspace(0, grain / 2 / LD, intervals + 1)
    h = x[1]
    u = 0.5 * np.maximum(np.sqrt(2 * u_s) - x, 0)**2
    u[0] = u_s
    converged = False
    for _ in range(150):
        v = u[1:]
        charge = -a * np.expm1(-v) + r * np.expm1(v)
        right = np.append(u[2:], u[-2])     # zero field at grain centre
        residual = (u[:-1] - 2 * v + right) / h**2 - charge
        band = np.zeros((3, intervals))
        band[0, 1:] = 1 / h**2
        band[1] = -2 / h**2 - a * np.exp(-v) - r * np.exp(v)
        band[2, :-1] = 1 / h**2
        band[2, -2] = 2 / h**2
        step = solve_banded((1, 1), band, -residual)
        u[1:] += np.clip(step, -2, 2)
        if np.max(np.abs(step)) < 1e-7:
            converged = True
            break
    assert converged
    missing = simpson(-a * np.expm1(-u), x=x)
    holes = simpson(r * np.expm1(u), x=x)
    return missing, holes


def slope(u):
    F = a * (np.exp(-u) - 1 + u) + r * (np.exp(u) - 1 - u)
    return np.sqrt(2 * F)


M_on, P_on = poisson(u_on)
M_coarse, P_coarse = poisson(u_on, 4000)
mesh_shift = abs((M_coarse + P_coarse) / (M_on + P_on) - 1)
assert mesh_shift < 1e-3
# At onset the sheet charge must equal the plain depletion expression.
N_gb = 2 / q * np.sqrt(2 * eps * Nd * phi_on * q)
assert abs(2 * Nd * LD * (M_on + P_on) / N_gb - 1) < 1e-3
hole_share = P_on / (M_on + P_on)

# Added holes per added missing electron, below, at and above the onset.
increment_ratio = {}
for offset in (-2, 0, 2):
    M1, P1 = poisson(u_on + offset - 0.05)
    M2, P2 = poisson(u_on + offset + 0.05)
    increment_ratio[offset] = (P2 - P1) / (M2 - M1)
    assert abs(increment_ratio[offset] / np.exp(offset) - 1) < 5e-3

# Barrier when the trapped charge is doubled beyond its onset value.
u_double = brentq(lambda u: slope(u) - 2 * slope(u_on), u_on, u_on + 10)
M_dbl, P_dbl = poisson(u_double)
assert abs((M_dbl + P_dbl) / (M_on + P_on) - 2) < 5e-3
phi_double = vt * u_double
phi_double_depletion = 4 * phi_on

# ---- Can traps hold the charge? Energies from the intrinsic level ----
u_bulk = np.log(n0 / ni)


def filling(level_eV, u):
    return 1 / (1 + np.exp(level_eV / vt + u - u_bulk))


def trap_barrier(level_eV):
    def balance(u):
        return trap_total * filling(level_eV, u) - 2 * Nd * LD * slope(u)
    return brentq(balance, 1e-3, u_on + 15)


u_mid = trap_barrier(0.0)
M_mid, P_mid = poisson(u_mid)
trapped_mid = trap_total * filling(0.0, u_mid)
assert abs(2 * Nd * LD * (M_mid + P_mid) / trapped_mid - 1) < 2e-3
assert u_mid < u_on
level_needed = vt * (np.log(trap_total / N_gb - 1) - u_bulk)
assert abs(trap_barrier(level_needed) - u_on) < 1e-5
total_mid_needed = N_gb / filling(0.0, u_on)

# ---- Wave spreading of holes in the V-shaped well at the boundary ----
W = LD * np.sqrt(2 * u_on)
field = slope(u_on) * kT / (q * LD)
airy_prime_zeros = -ai_zeros(1000)[1]


def quantum_ratio(E, mass):
    """Quantum / classical hole density at the boundary plane."""
    m = mass * me
    length = (hbar**2 / (2 * m * q * E))**(1 / 3)
    energy = q * E * length / kT
    thermal = np.sqrt(2 * np.pi * hbar**2 / (m * kT))
    terms = np.exp(-airy_prime_zeros * energy) / airy_prime_zeros
    return thermal / (2 * length) * np.sum(terms)


weak = field / 10
path_mean = (q * weak / kT * hbar / np.sqrt(0.3 * me * kT)
             * np.sqrt(2 / np.pi) * np.pi / 8)
assert abs((1 - quantum_ratio(weak, 0.3)) / path_mean - 1) < 0.05
quantum_shift = {m: -vt * np.log(quantum_ratio(field, m))
                 for m in (0.2, 0.3, 0.5)}

# ---- Discrete, randomly placed trapped charges ----
# Depletion edges act as grounded planes at +-W; holes sit at distance z.
# Rough estimate: it depends on the chosen z and omits screening by holes.
z = kT / (q * field)
bjerrum = q**2 / (4 * np.pi * eps * kT)
zeta = z / W


def fourier_part(t):
    y = np.exp(t)
    top = np.exp(-y * zeta) * -np.expm1(-2 * y * (1 - zeta))
    return (top / (1 + np.exp(-2 * y)))**2


var_fourier = (2 * np.pi * N_gb * bjerrum**2
               * quad(fourier_part, -12, np.log(30 / zeta), limit=300)[0])
image = np.arange(-200, 201)
sign = np.where(image % 2 == 0, 1.0, -1.0)
sign[[0, -1]] *= 0.5                # averaged end of alternating series


def single_charge(rho):
    return bjerrum * np.sum(sign / np.sqrt(rho**2 + (z - 2*image*W)**2))


def plane_integral(function):
    def part(t):
        rho = np.exp(t)
        return 2 * np.pi * rho**2 * function(single_charge(rho))
    return quad(part, np.log(1e-3 * z), np.log(12 * W), limit=300)[0]


var_images = N_gb * plane_integral(lambda v: v * v)
assert abs(var_images / var_fourier - 1) < 5e-3
random_shift = N_gb * plane_integral(lambda v: np.expm1(v) - v)
assert 1.0 < random_shift / (var_fourier / 2) < 1.25
sigma = vt * np.sqrt(var_fourier)

# ---- Temperature of use and sensitivity to ni ----
T_hot = 400.0
gap_slope = 2.7e-4                  # eV/K, rough gap decrease
vt_hot = kB * T_hot / q
gap_hot = gap - gap_slope * (T_hot - T)
ni_hot = (ni * (T_hot / T)**1.5
          * np.exp(gap / (2 * vt) - gap_hot / (2 * vt_hot)))
phi_hot = 2 * vt_hot * np.log(Nd / ni_hot)
assert 2 * W < grain and field * 1e-8 < breakdown


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal energy kT", vt, "eV", ".5f")
show("Donor density", Nd * 1e-6, "cm^-3")
show("Intrinsic density (rough)", ni * 1e-6, "cm^-3")
show("Relative permittivity (rough)", eps_r)
show("Grain width", grain * 1e9, "nm")
show("Logarithm ln(Nd/ni)", np.log(Nd / ni), "", ".4f")
show("Bulk hole density", p0 * 1e-6, "cm^-3")
show("ONSET BAND BENDING", phi_on, "eV", ".4f")
show("ONSET BAND BENDING in joule", phi_on * q, "J", ".4e")
show("Fermi level below intrinsic level at boundary", phi_on/2, "eV", ".4f")
show("Increase per decade of doping, by formula", 2e3*vt*np.log(10), "meV")
show("Debye length LD", LD * 1e9, "nm")
show("Depletion width per side", W * 1e9, "nm")
show("Boundary field", field * 1e-8, "MV/cm")
show("Breakdown field (rough input)", breakdown, "MV/cm")
show("Trapped electrons at onset", N_gb * 1e-4, "cm^-2")
show("Relative charge shift on halving mesh", mesh_shift, "", ".1e")
show("Hole share of compensating charge", 100 * hole_share, "%", ".2f")
for offset, ratio in increment_ratio.items():
    show(f"dP/dM at u_on {offset:+d}", ratio, "", ".4f")
show("Barrier at doubled trapped charge", phi_double, "eV", ".4f")
show("Same by depletion alone", phi_double_depletion, "eV", ".3f")
show("Total trap density assumed", trap_total * 1e-4, "cm^-2")
show("Barrier with traps at intrinsic level", vt * u_mid, "eV", ".4f")
show("Trap level needed, from intrinsic level", level_needed, "eV", ".4f")
show("Intrinsic-level traps needed", total_mid_needed*1e-4, "cm^-2", ".2e")
show("Electron DOS mass (rough)", mass_e, "m_e")
show("Hole DOS mass (rough)", mass_h, "m_e")
show("Gap consistent with chosen ni", gap, "eV", ".4f")
show("Donor depth (rough)", donor_depth * 1e3, "meV")
show("Shift from Fermi statistics", shift_fermi * 1e3, "meV", ".3f")
show("Shift with partial ionization too", shift_all * 1e3, "meV", ".3f")
show("Shift if ni is 1.5 times larger", -2e3*vt*np.log(1.5), "meV", ".1f")
for mass, shift in quantum_shift.items():
    show(f"Hole-wave shift, mass {mass} m_e", shift * 1e3, "meV", ".1f")
show("Mean hole distance in linear potential", z * 1e9, "nm", ".2f")
show("Random-charge potential spread", sigma * 1e3, "meV", ".0f")
show("Random-charge onset shift (rough, no hole screening)",
     -random_shift*vt*1e3, "meV", ".0f")
show("Higher temperature", T_hot, "K")
show("Gap decrease rate (rough)", gap_slope * 1e3, "meV/K")
show("Intrinsic density at higher temperature", ni_hot*1e-6, "cm^-3", ".2e")
show("Onset bending at higher temperature", phi_hot, "eV", ".3f")
print("finished without a failed check")
```

Output:

```
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Donor density: 1e+16 cm^-3
Intrinsic density (rough): 1e+10 cm^-3
Relative permittivity (rough): 11.7
Grain width: 2000 nm
Logarithm ln(Nd/ni): 13.8155
Bulk hole density: 1e+04 cm^-3
ONSET BAND BENDING: 0.7143 eV
ONSET BAND BENDING in joule: 1.1445e-19 J
Fermi level below intrinsic level at boundary: 0.3572 eV
Increase per decade of doping, by formula: 119.1 meV
Debye length LD: 40.88 nm
Depletion width per side: 303.9 nm
Boundary field: 0.04701 MV/cm
Breakdown field (rough input): 0.3 MV/cm
Trapped electrons at onset: 6.079e+11 cm^-2
Relative charge shift on halving mesh: 8.5e-08
Hole share of compensating charge: 1.86 %
dP/dM at u_on -2: 0.1354
dP/dM at u_on +0: 1.0004
dP/dM at u_on +2: 7.3914
Barrier at doubled trapped charge: 0.8274 eV
Same by depletion alone: 2.857 eV
Total trap density assumed: 1e+13 cm^-2
Barrier with traps at intrinsic level: 0.4355 eV
Trap level needed, from intrinsic level: -0.2864 eV
Intrinsic-level traps needed: 6.08e+17 cm^-2
Electron DOS mass (rough): 1.1 m_e
Hole DOS mass (rough): 0.8 m_e
Gap consistent with chosen ni: 1.1141 eV
Donor depth (rough): 45 meV
Shift from Fermi statistics: 0.008 meV
Shift with partial ionization too: -0.093 meV
Shift if ni is 1.5 times larger: -21.0 meV
Hole-wave shift, mass 0.2 m_e: 5.5 meV
Hole-wave shift, mass 0.3 m_e: 4.5 meV
Hole-wave shift, mass 0.5 m_e: 3.5 meV
Mean hole distance in linear potential: 5.50 nm
Random-charge potential spread: 41 meV
Random-charge onset shift (rough, no hole screening): -36 meV
Higher temperature: 400 K
Gap decrease rate (rough): 0.27 meV/K
Intrinsic density at higher temperature: 4.98e+12 cm^-3
Onset bending at higher temperature: 0.524 eV
finished without a failed check
```
